# Dephasing lowers a resonant peak without necessarily lowering the current

Consider electrons that pass from a metal (L) to a semiconductor (R) through one localized level. Let $\Gamma_L$ and $\Gamma_R$ be the energy widths that the two leads give the level, $\Gamma=\Gamma_L+\Gamma_R$ their sum, and $\Gamma_\varphi$ the extra width due to dephasing. If the bias window extends far beyond the level on both sides, its edges drop out of the problem. With two independent spins, dimensional analysis leaves

$$I=\frac{2e}{\hbar}\,\Gamma_L\,F\!\left(\frac{\Gamma_R}{\Gamma_L},\frac{\Gamma_\varphi}{\Gamma_L}\right).$$

Dimensions cannot remove the second argument of $F$, but a symmetry suggests that it is absent. Pure dephasing is a fluctuating level energy, a term $\xi(t)\,n$ in the Hamiltonian, where $n$ is the number of electrons on the level. This term is unchanged when the phase of the level's amplitude is rotated. It commutes with $n$ and so neither fills nor empties the level. If every relevant state is full on the left and empty on the right, and the couplings do not depend on energy, the mean occupation per spin obeys

$$\hbar\frac{dn}{dt}=\Gamma_L(1-n)-\Gamma_R n .$$

In the steady state $n=\Gamma_L/\Gamma$. The current per spin is $e\Gamma_R n/\hbar$, hence

$$I_\infty=\frac{2e}{\hbar}\,\frac{\Gamma_L\Gamma_R}{\Gamma}. \qquad (1)$$

Here $e>0$ and $I$ is the magnitude of the current. The noise leaves the entry and exit rates alone here because the couplings do not depend on energy and the window has no edges nearby. The derivation below keeps the first condition and shows what happens when the window is finite.

## The belief and its appeal

The belief is that dephasing must reduce a resonant current. Resonant transmission is an interference effect: waves reflected back and forth between two barriers add in phase, and a symmetric pair of barriers can become fully transparent. Dephasing spoils the addition, the peak drops, and the current should drop with it.

The first part of this reasoning is right. The last inference confuses the height of a curve with the area under it. A current collected over a wide window measures the area. There is also a second trap: if one keeps only the electrons that cross with their phase intact, the area falls too. That calculation treats a dephased electron as a lost electron.

## Keeping every electron

Let dephasing be represented by a third terminal, a probe with width $\Gamma_\varphi$. An electron that enters it comes back without phase memory, and the probe draws no net current. The full width at half maximum of the level is then $\Gamma_t=\Gamma+\Gamma_\varphi$. All widths are taken independent of energy, and charging is left out for now.

Put $x=E-E_0$, with $E_0$ the level energy, and $w_\alpha=\sqrt{\Gamma_\alpha}$ for $\alpha=L,R,\varphi$. Incoming waves $a_\beta$ drive the level amplitude $\psi$, and the level radiates into outgoing waves $b_\alpha$:

$$\left(x+\tfrac{i}{2}\Gamma_t\right)\psi=\sum_\beta w_\beta a_\beta,\qquad b_\alpha=a_\alpha-i\,w_\alpha\psi .$$

The imaginary term makes the probability on an undriven level decay at the rate $\Gamma_t/\hbar$. The emission amplitudes $w_\alpha$ divide this outflow among the terminals in proportion to their widths. Eliminating $\psi$ gives the scattering matrix

$$S=1-\frac{i\,w w^{T}}{D},\qquad D=x+\tfrac{i}{2}\Gamma_t .$$

It must conserve probability. Since $w^Tw=\Gamma_t$,

$$S^\dagger S=1+w w^T\left[-\frac{i}{D}+\frac{i}{D^*}+\frac{\Gamma_t}{|D|^2}\right].$$

The first two terms in the bracket are $-i(D^*-D)/|D|^2=-i(-i\Gamma_t)/|D|^2=-\Gamma_t/|D|^2$. They cancel the third, so $S$ is unitary.

For two different terminals the transmission probability is therefore

$$T_{\alpha\beta}=\frac{\Gamma_\alpha\Gamma_\beta}{|D|^2}=\frac{\Gamma_\alpha\Gamma_\beta}{x^2+\Gamma_t^2/4}.$$

The direct part, $T_{RL}$, is what remains if electrons entering the probe are discarded. With the integral $\int dx/(x^2+\Gamma_t^2/4)=2\pi/\Gamma_t$ over all energies, its area is $2\pi\Gamma_L\Gamma_R/\Gamma_t$. This does fall as dephasing grows.

Now restore the electrons. Let $f_L$, $f_R$ and $f_\varphi$ be the occupations of waves arriving from the three terminals. Suppose first that the probe conserves energy, so that its net current vanishes at each energy:

$$\Gamma_L(f_L-f_\varphi)+\Gamma_R(f_R-f_\varphi)=0
\quad\Rightarrow\quad f_\varphi=\frac{\Gamma_Lf_L+\Gamma_Rf_R}{\Gamma}.$$

It follows that $f_L-f_\varphi=(\Gamma_R/\Gamma)(f_L-f_R)$. The current leaving the left lead contains the electrons sent to the right lead and the net flow into the probe:

$$I=\frac{2e}{h}\int dE\,\frac{\Gamma_L\Gamma_R(f_L-f_R)+\Gamma_L\Gamma_\varphi(f_L-f_\varphi)}{|D|^2}.$$

Inserting $f_L-f_\varphi$ turns the numerator into $\Gamma_L\Gamma_R(1+\Gamma_\varphi/\Gamma)(f_L-f_R)$. Because $1+\Gamma_\varphi/\Gamma=\Gamma_t/\Gamma$, the current is governed by the effective transmission

$$T(E)=\frac{\Gamma_L\Gamma_R}{\Gamma}\,\frac{\Gamma_t}{x^2+\Gamma_t^2/4}. \qquad (2)$$

Its peak and area are

$$T(E_0)=\frac{4\Gamma_L\Gamma_R}{\Gamma\,\Gamma_t},\qquad \int T\,dE=\frac{2\pi\Gamma_L\Gamma_R}{\Gamma}.$$

The height is inversely proportional to the total width, and the area does not contain $\Gamma_\varphi$. Multiplying the area by $2e/h$ and using $2\pi/h=1/\hbar$ recovers equation (1).

## How much must fit into the window

A Lorentzian has long tails, so no finite window contains all of it. At zero temperature the window runs from $\mu_R$ to $\mu_L$. Let $a=\mu_L-E_0$ and $b=E_0-\mu_R$. Since

$$\int_{-b}^{a}\frac{\Gamma_t\,dx}{x^2+\Gamma_t^2/4}=2\left[\arctan\frac{2a}{\Gamma_t}+\arctan\frac{2b}{\Gamma_t}\right],$$

the current is

$$I=I_\infty s,\qquad s=\frac1\pi\left[\arctan\frac{2a}{\Gamma_t}+\arctan\frac{2b}{\Gamma_t}\right]. \qquad (3)$$

The number $s$ is the share of the resonance inside the window. For large positive $y$, $\arctan y=\pi/2-\arctan(1/y)\simeq\pi/2-1/y$. When both distances are much larger than $\Gamma_t$,

$$1-s\simeq\frac{\Gamma_t}{2\pi}\left(\frac1a+\frac1b\right). \qquad (4)$$

The current is thus preserved as a limit, with an error of first order in the width divided by the distance to the edges. At fixed window, more dephasing still costs a little current when the level lies inside.

Take $\Gamma_L=0.1$ meV and $\Gamma_R=0.9$ meV, so $\Gamma=1$ meV and $\Gamma_L\Gamma_R/\Gamma=0.09$ meV. Equation (1) gives $I_\infty=43.81$ nA. Place the level at the centre of a 50 meV window, $a=b=25$ meV, and hold the window and both lead widths fixed while $\Gamma_\varphi$ changes.

| $\Gamma_\varphi$ (meV) | Peak | Current (nA) | Direct part (nA) |
|---|---|---|---|
| 0 | 0.360 | 43.26 | 43.26 |
| 1 | 0.180 | 42.70 | 21.35 |
| 4 | 0.072 | 41.03 | 8.21 |

In the last row $\Gamma_t=5$ meV. The peak is $4\times0.09/5=0.072$, one fifth of its value without dephasing. The current has fallen by only 5%, from 43.26 to 41.03 nA. Equation (4) accounts for this: the lost share is about $(5/2\pi)(2/25)=0.064$, against 0.0127 for $\Gamma_t=1$ meV. The full area stays at 0.5655 meV in all three rows.

The last column shows the cost of discarding dephased electrons. It would predict a fivefold loss of current. At $\Gamma_\varphi=4$ meV, most of the current is carried by electrons that have visited the probe, and they still arrive.

## Two cases with different answers

The belief is correct for a narrow window on resonance. If the window width $W$ is much smaller than $\Gamma_t$, the transmission is nearly constant across it and

$$I\simeq\frac{2e}{h}\,T(E_0)\,W=I_\infty\,\frac{T(E_0)\,W}{2\pi\Gamma_L\Gamma_R/\Gamma}.$$

For $W=0.1$ meV and no dephasing this gives $43.81\times0.360\times0.1/0.5655=2.79$ nA; equation (3) gives 2.780 nA. With $\Gamma_\varphi=4$ meV the current is 0.558 nA. It has dropped by a factor of five, like the peak. A low-temperature, small-bias measurement on resonance reads the height of the curve.

The opposite happens when the level lies outside the window. Let its distances from the nearer and farther edges be $n_e$ and $f_e$. One of the two arctangents in equation (3) changes sign:

$$s=\frac1\pi\left[\arctan\frac{2f_e}{\Gamma_t}-\arctan\frac{2n_e}{\Gamma_t}\right].$$

Using $d\arctan(2c/\Gamma_t)/d\Gamma_t=-2c/(\Gamma_t^2+4c^2)$,

$$\frac{ds}{d\Gamma_t}=\frac2\pi\left[\frac{n_e}{\Gamma_t^2+4n_e^2}-\frac{f_e}{\Gamma_t^2+4f_e^2}\right]
=\frac2\pi\,\frac{(f_e-n_e)(4n_ef_e-\Gamma_t^2)}{(\Gamma_t^2+4n_e^2)(\Gamma_t^2+4f_e^2)}.$$

The current rises with dephasing until $\Gamma_t=2\sqrt{n_ef_e}$ and falls beyond it. Broadening carries spectral weight into the window across the near edge and out of it across the far edge. These are the two terms in the bracket. The inflow is larger at first, the two balance at the maximum, and beyond it the outflow is larger.

Keep the 50 meV window but put the level 10 meV outside it, so that $n_e=10$ meV and $f_e=60$ meV. The current is 0.581 nA without dephasing and 2.836 nA with $\Gamma_\varphi=4$ meV. The maximum lies at $\Gamma_t=2\sqrt{600}=48.99$ meV. The same dephasing that cut the narrow-window current by five has raised this one almost by five. This rise relies on the Lorentzian tails of equation (2), and so, for a fluctuating level energy, on noise whose memory is much shorter than $\hbar$ divided by the distance to the window, here $\hbar/(10\ \mathrm{meV})\approx0.07$ ps. Slower noise can still broaden the centre of the resonance, but it puts much less weight in the far tails.

## When dephasing also exchanges energy

The condition of zero probe current at each energy is restrictive, because a fluctuating environment can change an electron's energy. Let $f_\varphi(E)$ now be any distribution for which the total probe current vanishes. The current leaving the left lead, $I_L$, then equals the current entering the right lead, $I_R$, where

$$I_L=\frac{2e}{h}\int\frac{dE}{|D|^2}\left[\Gamma_L\Gamma_R(f_L-f_R)+\Gamma_L\Gamma_\varphi(f_L-f_\varphi)\right],$$

$$I_R=\frac{2e}{h}\int\frac{dE}{|D|^2}\left[\Gamma_L\Gamma_R(f_L-f_R)+\Gamma_R\Gamma_\varphi(f_\varphi-f_R)\right].$$

Since the two are equal, $I=(\Gamma_RI_L+\Gamma_LI_R)/\Gamma$. In this combination $f_\varphi$ appears with the coefficients $-\Gamma_L\Gamma_R\Gamma_\varphi/\Gamma$ and $+\Gamma_L\Gamma_R\Gamma_\varphi/\Gamma$, and drops out. What remains is $\Gamma_L\Gamma_R(1+\Gamma_\varphi/\Gamma)(f_L-f_R)$, the same numerator as before. Equation (2) therefore gives the total current for an energy-exchanging probe too. The step uses weights that can be taken outside the integral, so it needs a ratio $\Gamma_L/\Gamma_R$ that does not vary with energy.

The probe is still a model of dephasing. A separate test uses an actual fluctuating level energy. One level is coupled to two leads of 80 states each, spread over energies from $-12$ to 12 in units of $\Gamma$, with $\Gamma_L=0.4$ and $\Gamma_R=0.6$. White noise makes the coherence between level and leads decay at the rate $\Gamma_\varphi/2\hbar$. The window runs from $-3$ to 3. The current per spin is read from the change of the lead populations between times 10 and 16, in units of $\hbar/\Gamma$.

With the level at the centre, the current is 0.2200 without dephasing and 0.1722 for $\Gamma_\varphi=2$, in units of $e\Gamma/\hbar$. Equation (2), corrected for the level shift caused by the finite band, gives 0.2199 and 0.1721. The window here is only a few widths across, so the tail loss is plain, but it is far less than the threefold drop of the peak. With the level at energy 4, outside the window, the simulated current rises from 0.0282 to 0.0575; the formula gives 0.0284 and 0.0575.

## Temperature can do the work of a window

At finite temperature the sharp window is replaced by $f_L-f_R$. Even a vanishing bias then samples a range of energies, because the linear conductance is

$$G=\frac{2e^2}{h}\int T(E)\left(-\frac{df}{dE}\right)dE .$$

The weight is $-df/dE=f(1-f)/k_BT$, which equals $1/4k_BT$ at the Fermi energy. If the level is there and $k_BT\gg\Gamma_t$, the weight is nearly constant across the resonance, and

$$G\simeq\frac{2e^2}{h}\,\frac{1}{4k_BT}\,\frac{2\pi\Gamma_L\Gamma_R}{\Gamma}.$$

The area appears again and $\Gamma_\varphi$ is absent. At 77 K the thermal energy is 6.64 meV, not yet much larger than $\Gamma_t=5$ meV. Raising $\Gamma_\varphi$ from 0 to 4 meV already leaves 86% of the linear conductance, compared with 20% at zero temperature. A small applied voltage is therefore not enough to expose the falling peak; the thermal spread must be small as well.

## The numbers beside a real contact

The example borrows its energy scales from a self-assembled InAs dot in GaAs, but it is not a model of a particular Schottky contact. The lead widths are chosen, not derived, and lie at the strongly coupled end. At a metal on GaAs the barrier is typically 0.7 to 0.8 eV high, and 7 nm of such a barrier would make $\Gamma_L$ far smaller than 0.1 meV. The current would shrink with it, while the share $s$ would still depend only on the total width and the window edges. A dephasing width of a few meV is a rough room-temperature size and is high for 77 K; it serves here as a severe case. The 50 meV window is specified around the level at the operating bias, so the shift of the level with voltage is already contained in its position. The assumption of a centred level need not hold in a real device. In an ensemble, level energies can spread by tens of meV, roughly speaking, and a dot 10 meV outside the window carries 0.6 to 2.8 nA in this model at zero temperature, instead of about 40 nA. At 77 K thermal occupation matters more: for a sharp level the Fermi function alone gives a share $1/(1+e^{10/6.64})\approx0.18$, or about 8 nA. The strong rise with dephasing found above therefore needs cold leads. If the dephasing comes from a fluctuating level energy, the noise must also supply energies of about 10 meV, which a phonon-like environment in equilibrium with those cold leads cannot do. A probe terminal needs no such supply: the energy-conserving probe gives the full rise with no exchange of energy.

Other neglected effects can be sized for the same parameters. For the 50 meV window at 77 K, the currents at $\Gamma_\varphi=0$, 1 and 4 meV become 41.17, 40.51 and 38.61 nA. Temperature lowers all three, and the loss due to the strongest dephasing grows slightly, from about 5% to about 6%.

Charging matters because a second electron costs extra energy. Treating the dot as a conducting disc of diameter 20 nm in a medium of relative permittivity 13 gives about 17 meV. Two corrections pull in opposite directions. Charge on a conducting disc spreads towards the rim, whereas electrons in the lowest state stay nearer the centre and repel more strongly; far from any lead this raises the cost to about 25 to 29 meV, near or above the 25 meV that separates the level from the window edge. Nearby leads screen the repulsion: a metal 7 nm away lowers it to about 20 to 22 meV, and a second conducting lead 5 nm away on the other side brings it back to about 17 meV. With 17 meV the second-electron level still lies inside the window. Assigning it a fraction $\Gamma_L/\Gamma=0.1$ of the spectral weight changes the three zero-temperature currents by less than 1%. The opposite limit applies when the second-electron level lies well outside the window. If double occupation is forbidden altogether, a sharp level would be filled at the rate $2\Gamma_L/\hbar$ when empty and emptied at the rate $\Gamma_R/\hbar$. The balance $2\Gamma_L(1-p)=\Gamma_Rp$ for the probability $p$ of one electron gives

$$I=\frac{e}{\hbar}\,\frac{2\Gamma_L\Gamma_R}{2\Gamma_L+\Gamma_R}.$$

This is 39.83 nA, 9% below $I_\infty$. The reduction is modest because the entrance is the slow side and the dot is mostly empty.

Barrier transparency also varies with energy. As an illustration, a tunnelling exponent for a flat barrier 150 meV high, 7 nm thick on the left and 5 nm on the right, with the isotropic GaAs mass of 0.067 electron masses, gives 43.57, 43.10 and 41.66 nA. The ratio of the widths now varies with energy, so these values hold for the energy-conserving probe.

Two further levels 50 meV higher, taken with the same widths and as independent channels, add tails of 0.37, 0.74 and 1.85 nA at zero temperature; thermal occupation makes them larger at 77 K. Their contribution grows with dephasing because they lie outside the window. The sum changes from $43.26+0.37=43.63$ nA to $41.03+1.85=42.88$ nA, a loss of under 2%. Direct tunnelling through an area of $10^4\ \mathrm{nm}^2$ per dot adds roughly 1.5 nA for the same flat barrier, which this estimate takes as independent of dephasing. The figure is only an order of magnitude. It gives every transverse mode the same exponent, although energy in transverse motion does not help an electron through the barrier, and it leaves out the prefactor of the transmission. The separate contributions are in the numerical output below; the two sums follow from them by addition.

In this model, then, a lower and broader resonance is no evidence by itself that fewer electrons get through. One must also know where the level sits, how its width compares with the distances to the window edges, and whether the temperature has already averaged over the peak.

## Values computed for the example and the checks

```
widths: left 0.1 meV, right 0.9 meV; window 50 meV
infinite-window current: 43.81 nA
dephasing 0 meV: total width 1 meV
  peak transmission 0.360; full area 0.5655 meV
  current 43.26 nA; share lost in tails 1.27 %
  coherent part alone 43.26 nA
  narrow window 0.1 meV: current 2.780 nA
  level outside window: current 0.581 nA
dephasing 1 meV: total width 2 meV
  peak transmission 0.180; full area 0.5655 meV
  current 42.70 nA; share lost in tails 2.55 %
  coherent part alone 21.35 nA
  narrow window 0.1 meV: current 1.393 nA
  level outside window: current 1.158 nA
dephasing 4 meV: total width 5 meV
  peak transmission 0.072; full area 0.5655 meV
  current 41.03 nA; share lost in tails 6.35 %
  coherent part alone 8.21 nA
  narrow window 0.1 meV: current 0.558 nA
  level outside window: current 2.836 nA
current ratio, dephasing 4 to 0 meV: 0.9486
peak ratio, dephasing 4 to 0 meV: 0.2000
outside level: edge distances 10 and 60 meV
outside level: current greatest at total width 48.99 meV
time evolution: lead width = 1, window from -3 to 3, current in width/hbar
  level 0, dephasing 0: simulated 0.2200, formula 0.2199
  level 0, dephasing 2: simulated 0.1722, formula 0.1721
  level 4, dephasing 0: simulated 0.0282, formula 0.0284
  level 4, dephasing 2: simulated 0.0575, formula 0.0575
temperature 77 K; thermal energy 6.64 meV
thermal current, dephasing 0, 1, 4 meV: 41.17, 40.51, 38.61 nA
linear conductance ratio, 4 to 0 meV, at 77 K: 0.860
dot diameter 20 nm; relative permittivity 13
charging energy estimate: 17.4 meV
split-level charging estimate, dephasing 0, 1, 4 meV: 43.20, 42.60, 40.79 nA
double occupation forbidden, infinite window: 39.83 nA
barrier 150 meV; mass 0.067 electron masses
barrier widths: left 7 nm, right 5 nm
energy-dependent widths, dephasing 0, 1, 4 meV: 43.57, 43.10, 41.66 nA
next levels: spacing 50 meV, number 2
next-level tails, dephasing 0, 1, 4 meV: 0.37, 0.74, 1.85 nA
area per dot 10000 nm^2; transverse modes 70.0
direct tunnelling through this area: 1.45 nA
```
